**Three quadratures for trapped charge in an exponential band tail**

The program evaluates $I=\int_0^\infty e^{-x}/(1+e^{(u-x)/r})\,dx$, where $u=(E_C-E_F)/W$, $r=kT/W$ and $W$ is the tail width; the trapped density is $N_tWI$. It asserts that the closed form and the scaled split agree with adaptive quadrature over energy at 300, 77 and 20 K, for two Fermi depths. It also asserts the exact pole sum for the Gauss-Laguerre error in one case, the leading-pole law with its phase, and the zero-temperature sawtooth error. The unsplit rule first reaches a relative error of $10^{-3}$ with 71 points at 300 K and 765 at 77 K, within 25 % of the predicted counts. At 77 K the error then rises above this target again and stays below it only from about 775 points. The 20 K figure of 7489 is a prediction that was not run. To stay below the target, a plain split at the Fermi level needs 16, 46 and 74 points at 300, 77 and 20 K, and the scaled split needs 10, 16 and 10. With 64 points at 20 K, the unsplit rule gives a trap capacitance between practically zero and 8.7 times the true value. The last lines of output estimate the effects left out, using rough material inputs.

## Numerical verification

```python
"""Trapped charge in an exponential band tail: three quadratures compared.
Density n_t = N_t W I, I = int_0^inf exp(-x) / (1 + exp((u-x)/r)) dx,
x = (E_C-E)/W, u = (E_C-E_F)/W, r = kT/W, W = tail width.
Claims under test: Gauss-Laguerre in x has an error set by the Fermi poles
u +- i pi r, so at small r its cost scales as L^2 u/r^2, and that of a plain
split at E_F as L^2/r, with L = ln(4 pi r/target) well above zero;
a split with the step removed and energy in units of kT costs about the
same at every temperature."""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

K_EV = const.k / const.e
TAIL_DENSITY = 1e20      # cm^-3 eV^-1
WIDTH = 0.080            # eV
DEPTH = 0.30             # eV, E_C - E_F
TEMPS = (300.0, 77.0, 20.0)
U0 = DEPTH / WIDTH
WINDOW = np.linspace(0.25, 0.35, 201) / WIDTH
TARGET = 1e-3


@lru_cache(maxsize=None)
def laguerre_rule(n):
    """Nodes and weights from the Jacobi matrix, stable for large n."""
    k = np.arange(n)
    nodes, vectors = eigh_tridiagonal(2.0 * k + 1.0, k[1:].astype(float))
    return nodes, vectors[0] ** 2


@lru_cache(maxsize=None)
def legendre_rule(n):
    return np.polynomial.legendre.leggauss(n)


def closed_form(u, r):
    u = np.atleast_1d(np.asarray(u, float))
    m = np.arange(1, 80)
    edge = ((-1.0) ** (m - 1) * np.exp(-np.outer(u, m) / r) * r / (m - r))
    return np.exp(-u) * np.pi * r / np.sin(np.pi * r) - edge.sum(axis=1)


def closed_slope(u, r):
    """-dI/du, proportional to the trap capacitance."""
    u = np.atleast_1d(np.asarray(u, float))
    m = np.arange(1, 80)
    edge = (-1.0) ** (m - 1) * np.exp(-np.outer(u, m) / r) * m / (m - r)
    return np.exp(-u) * np.pi * r / np.sin(np.pi * r) - edge.sum(axis=1)


def unsplit(u, r, n):
    u = np.atleast_1d(np.asarray(u, float))
    x, w = laguerre_rule(n)
    return expit((x[None, :] - u[:, None]) / r) @ w


def unsplit_slope(u, r, n):
    x, w = laguerre_rule(n)
    f = expit((x[None, :] - u[:, None]) / r)
    return (f * (1.0 - f) / r) @ w


def plain_split(u, r, n):
    u = np.atleast_1d(np.asarray(u, float))
    s, ws = legendre_rule(n)
    y, wy = laguerre_rule(n)
    x = u[:, None] * (1.0 + s) / 2.0
    above = (np.exp(-x) * expit((x - u[:, None]) / r)) @ ws * u / 2.0
    return above + np.exp(-u) * (expit(y / r) @ wy)


def scaled_split(u, r, n):
    u = np.atleast_1d(np.asarray(u, float))
    s, ws = legendre_rule(n)
    y, wy = laguerre_rule(n)
    length = np.minimum(u / r, 36.0 / (1.0 - r))
    t = length[:, None] * (1.0 + s) / 2.0
    electrons = (np.exp(r * t) * expit(-t)) @ ws * length / 2.0
    holes = (np.exp(-r * y) * expit(y)) @ wy
    return np.exp(-u) * (1.0 + r * (electrons - holes))


def worst(method, r, n):
    exact = closed_form(WINDOW, r)
    return np.max(np.abs(method(WINDOW, r, n) / exact - 1.0))


def energy_integral(depth, kt):
    """I from the definition, by adaptive quadrature over energy."""
    cuts = np.clip([0, depth - 30 * kt, depth - 5 * kt, depth,
                    depth + 5 * kt, depth + 30 * kt, 40 * WIDTH],
                   0, 40 * WIDTH)

    def integrand(d):
        return np.exp(-d / WIDTH) * expit((d - depth) / kt) / WIDTH
    return sum(quad(integrand, a, b, epsabs=1e-15, epsrel=1e-11)[0]
               for a, b in zip(cuts[:-1], cuts[1:]) if b > a)


def pole_error(u, r, n):
    """Leading-pole error and its envelope."""
    z = np.asarray(u) + 1j * np.pi * r
    value = 4 * np.pi * r * np.exp(-z - 4 * np.sqrt(-z * (n + 0.5)))
    return value.real, np.abs(value)


# closed form and scaled split against the definition, also near the edge
for temp in TEMPS:
    kt = K_EV * temp
    for depth in (0.04, DEPTH):
        direct = energy_integral(depth, kt)
        u, r = depth / WIDTH, kt / WIDTH
        assert abs(closed_form(u, r)[0] / direct - 1) < 1e-8
        assert abs(scaled_split(u, r, 32)[0] / direct - 1) < 1e-7

# exact pole sum for the Gauss-Laguerre error
mp.mp.dps = 30
r77 = K_EV * 77.0 / WIDTH
n_small = 12
pole_sum = mp.mpf(0)
for k in range(60):
    z = mp.mpc(U0, mp.pi * r77 * (2 * k + 1))
    term = (mp.factorial(n_small) * mp.hyperu(n_small + 1, 1, -z)
            / mp.laguerre(n_small, 0, z))
    pole_sum += 2 * r77 * mp.re(term)
true_error = closed_form(U0, r77)[0] - unsplit(U0, r77, n_small)[0]
assert abs(float(pole_sum) - true_error) < 1e-11

# leading-pole law, phase included; finite-n corrections are of order
# u^1.5 / (6 sqrt(n)), about a tenth here
for temp in (300.0, 77.0):
    r = K_EV * temp / WIDTH
    error = closed_form(WINDOW, r) - unsplit(WINDOW, r, 200)
    law, envelope = pole_error(WINDOW, r, 200)
    assert np.max(np.abs(error - law) / envelope) < 0.2

# same law at the cut of the plain split (pole above the end point)
r20 = K_EV * 20.0 / WIDTH
y, wy = laguerre_rule(100)
half_error = scaled_split(0.0, r20, 40)[0] - expit(y / r20) @ wy
law, envelope = pole_error(0.0, r20, 100)
assert abs(half_error - law) / envelope < 0.1

# zero-temperature sawtooth: worst error beside each node is spacing/2
n_step = 800
x, w = laguerre_rule(n_step)
tail = np.cumsum(w[::-1])[::-1]
inside = (x > WINDOW[0]) & (x < WINDOW[-1])
beside = np.maximum(np.abs(1 - np.exp(x[inside]) * tail[inside]),
                    np.abs(1 - np.exp(x[inside]) * (tail - w)[inside]))
half_spacing = np.pi / 2 * np.sqrt(x[inside] / (n_step + 0.5))
saw_ratio = np.mean(beside / half_spacing)
assert np.max(np.abs(beside / half_spacing - 1)) < 0.1

# scaled split stays accurate over the whole temperature range
sweep = [worst(scaled_split, K_EV * t / WIDTH, 16)
         for t in (5, 10, 20, 40, 77, 120, 200, 300)]
assert max(sweep) < 2e-5

# capacitance from the scaled split by finite difference
step = 1e-4
slope = (scaled_split(U0 - step, r77, 40)
         - scaled_split(U0 + step, r77, 40))[0] / (2 * step)
assert abs(slope / closed_slope(U0, r77)[0] - 1) < 1e-6


def predicted_points(r):
    u = WINDOW[-1]
    sigma = np.sqrt(-u - 1j * np.pi * r).real
    scale = closed_form(u, r)[0] * np.exp(u)
    root = np.log(4 * np.pi * r / (TARGET * scale)) / (4 * sigma)
    return int(np.ceil(root ** 2 - 0.5))


def bisect_points(r, high):
    low = 2
    assert worst(unsplit, r, low) > TARGET > worst(unsplit, r, high)
    while high - low > 1:
        middle = (low + high) // 2
        if worst(unsplit, r, middle) > TARGET:
            low = middle
        else:
            high = middle
    return high


def scan_points(method, r, limit=120):
    """Points per piece beyond which the target holds up to the limit."""
    bad = [n for n in range(2, limit) if worst(method, r, n) > TARGET]
    last = max(bad) if bad else 1
    assert last < limit - 10
    return last + 1


print(f"N_t = {TAIL_DENSITY:.1e} cm^-3 eV^-1, W = {WIDTH*1e3:.0f} meV")
print(f"E_C-E_F = {DEPTH:.2f} eV, u = {U0:.3f}")
print("T[K]  kT[meV]  r=kT/W  crossover N*=u/(2 pi r)^2")
for temp in TEMPS:
    r = K_EV * temp / WIDTH
    print(f"{temp:4.0f} {K_EV*temp*1e3:8.3f} {r:8.4f}"
          f" {U0/(2*np.pi*r)**2:9.1f}")
spacing = np.pi * np.sqrt(U0 / 32.5) * WIDTH * 1e3
print(f"asymptotic node spacing at E_F, 32 points: {spacing:.1f} meV")
print("n_t [1e17 cm^-3], 32 points in total")
print("T[K]  closed  unsplit  plain split  scaled split")
factor = TAIL_DENSITY * WIDTH / 1e17
for temp in TEMPS:
    r = K_EV * temp / WIDTH
    values = [closed_form(U0, r)[0], unsplit(U0, r, 32)[0],
              plain_split(U0, r, 16)[0], scaled_split(U0, r, 16)[0]]
    print(f"{temp:4.0f} " + " ".join(f"{factor*v:10.5f}" for v in values))
print("worst relative error, E_C-E_F from 0.25 to 0.35 eV")
print("T[K] total points  unsplit  plain split  scaled split")
for temp in TEMPS:
    r = K_EV * temp / WIDTH
    for total in (16, 32, 64, 128):
        print(f"{temp:4.0f} {total:5d} {worst(unsplit, r, total):10.1e}"
              f" {worst(plain_split, r, total//2):10.1e}"
              f" {worst(scaled_split, r, total//2):10.1e}")
print(f"scaled split 16+16, worst over 5-300 K: {max(sweep):.1e}")
print(f"sawtooth error/(spacing/2), T=0, n={n_step}: {saw_ratio:.3f}")
print("total points for relative error 1e-3 in that window")
print("T[K] unsplit law, unsplit crossing, lasting: plain split, scaled split")
for temp in TEMPS:
    r = K_EV * temp / WIDTH
    law_points = predicted_points(r)
    if temp > 50:
        found = bisect_points(r, 1200)
        assert abs(found / law_points - 1) < 0.25
        shown = str(found)
    else:
        shown = "not run"
    print(f"{temp:4.0f} {law_points:7d} {shown:>8s}"
          f" {2*scan_points(plain_split, r):5d}"
          f" {2*scan_points(scaled_split, r):5d}")
print("trap capacitance, unsplit 64 points / true: min, max")
for temp in TEMPS:
    r = K_EV * temp / WIDTH
    ratio = unsplit_slope(WINDOW, r, 64) / closed_slope(WINDOW, r)
    print(f"{temp:4.0f} K: {ratio.min():.4f} {ratio.max():.4f}")
assert ratio.min() < 0.05 and ratio.max() > 3

# size of effects left out; rough material inputs
MASS, EPS_R, GAP = 0.34, 10.0, 3.1
DEEP_DENSITY, DEEP_REACH, ATTEMPT = 2e16, 1.5, 1e12
print(f"rough inputs: m*={MASS} m_e, eps_r={EPS_R:.0f}, gap={GAP} eV")
print(f"deep states {DEEP_DENSITY:.0e} cm^-3 eV^-1 to {DEEP_REACH} eV"
      f" below E_C; attempt rate {ATTEMPT:.0e} 1/s")
print("T[K] spin-2 change[%] deep/tail[%] free/tail(log10)"
      " Coulomb[meV] log10(emission time/s)")
for temp in TEMPS:
    kt = K_EV * temp
    r = kt / WIDTH
    base = closed_form(U0, r)[0]
    trapped = TAIL_DENSITY * WIDTH * base
    spin = closed_form(U0 - r * np.log(2), r)[0] / base - 1
    deep = DEEP_DENSITY * (DEEP_REACH - DEPTH) / trapped
    band = 2e-6 * (2 * np.pi * MASS * const.m_e * const.k * temp
                   / const.h ** 2) ** 1.5
    free = np.log10(band / trapped) - DEPTH / kt / np.log(10)
    distance = (trapped * 1e6) ** (-1 / 3)
    coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * distance)
    emission = DEPTH / kt / np.log(10) - np.log10(ATTEMPT)
    print(f"{temp:4.0f} {100*spin:7.2f} {100*deep:7.1f} {free:8.1f}"
          f" {coulomb*1e3:7.2f} {emission:8.1f}")
print(f"tail cut by finite gap: {np.exp(-(GAP-DEPTH)/WIDTH):.1e} of n_t")
print("all tests passed")
```

Output:

```
N_t = 1.0e+20 cm^-3 eV^-1, W = 80 meV
E_C-E_F = 0.30 eV, u = 3.750
T[K]  kT[meV]  r=kT/W  crossover N*=u/(2 pi r)^2
 300   25.852   0.3231       0.9
  77    6.635   0.0829      13.8
  20    1.723   0.0215     204.7
asymptotic node spacing at E_F, 32 points: 85.4 meV
n_t [1e17 cm^-3], 32 points in total
T[K]  closed  unsplit  plain split  scaled split
 300    2.24783    2.23024    2.24786    2.24783
  77    1.90288    1.46056    1.89891    1.90288
  20    1.88286    1.35191    1.90464    1.88286
worst relative error, E_C-E_F from 0.25 to 0.35 eV
T[K] total points  unsplit  plain split  scaled split
 300    16    6.4e-02    4.4e-04    1.8e-05
 300    32    1.4e-02    1.3e-05    4.7e-09
 300    64    1.5e-03    2.7e-07    1.2e-12
 300   128    6.4e-05    3.9e-10    1.1e-15
  77    16    4.3e-01    1.3e-02    8.1e-04
  77    32    2.8e-01    2.1e-03    1.2e-06
  77    64    1.5e-01    2.3e-05    3.1e-12
  77   128    6.1e-02    2.9e-06    1.1e-15
  20    16    7.1e-01    8.0e-03    1.6e-04
  20    32    4.5e-01    1.2e-02    1.6e-07
  20    64    3.4e-01    2.3e-03    1.8e-13
  20   128    2.0e-01    6.2e-04    4.4e-16
scaled split 16+16, worst over 5-300 K: 1.2e-06
sawtooth error/(spacing/2), T=0, n=800: 1.032
total points for relative error 1e-3 in that window
T[K] unsplit law, unsplit crossing, lasting: plain split, scaled split
 300      71       71    16    10
  77     776      765    46    16
  20    7489  not run    74    10
trap capacitance, unsplit 64 points / true: min, max
 300 K: 0.9905 1.0067
  77 K: 0.1602 2.2627
  20 K: 0.0000 8.7349
rough inputs: m*=0.34 m_e, eps_r=10, gap=3.1 eV
deep states 2e+16 cm^-3 eV^-1 to 1.5 eV below E_C; attempt rate 1e+12 1/s
T[K] spin-2 change[%] deep/tail[%] free/tail(log10) Coulomb[meV] log10(emission time/s)
 300   25.09    10.7     -3.7    8.76     -7.0
  77    5.92    12.6    -19.1    8.28      7.6
  20    1.50    12.7    -75.9    8.25     63.6
tail cut by finite gap: 6.3e-16 of n_t
all tests passed
```
